# Escape Rates from Ramped-Current Switching Histograms without a Barrier Model: a numerical check

```python
# Result under test: a histogram of first-switching currents, taken on a ramp
# of known speed, gives the escape rate without any barrier model:
#     rate = speed * density / survival,
#     bin rate = log(n / (n - d)) / (time spent in the bin),
# n = ramps entering the bin unswitched, d = ramps switching inside the bin.
# Currents are in uA, times in s, rates in 1/s, energies in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.stats import binom

rng = np.random.default_rng(2024)
K_EV = const.k / const.e
BARRIER, I_CRIT, ATTEMPT, TEMP = 1.55, 50.0, 1e9, 300.0
RAMPS, SPEED, WIDTH, START, STOP = 20000, 1e4, 0.25, 12.0, 40.0
BINS, SLOTS = int(round((STOP - START) / WIDTH)), 200
EDGES = START + WIDTH * np.arange(BINS + 1)
RESISTANCE, R_THERMAL = 5e3, 1e6      # ohm, K/W
NODES, WEIGHTS = np.polynomial.legendre.leggauss(80)


def hidden_rate(current, critical=I_CRIT, temp=TEMP):
    """Law behind the data and reference rates; the inversion never sees it."""
    energy = BARRIER * (1 - current / critical) ** 2
    return ATTEMPT * np.exp(-energy / (K_EV * temp))


def heated_temp(current):
    return TEMP + R_THERMAL * RESISTANCE * (current * 1e-6) ** 2


def heated_rate(current):
    return hidden_rate(current, temp=heated_temp(current))


def wavy_rate(current):
    return 2e3 * (1 + 0.8 * np.sin(2 * np.pi * current / 5))


def integral(func, low, high):
    points = 0.5 * (high - low) * NODES + 0.5 * (high + low)
    return 0.5 * (high - low) * np.sum(WEIGHTS * func(points))


def bin_means(rate):
    return np.array([integral(rate, a, a + WIDTH) / WIDTH for a in EDGES[:-1]])


def simulate(rate, speed, repeats=1):
    """Histograms from the definition: a Bernoulli trial in every short slot."""
    step = WIDTH / SLOTS
    middles = START + step * (np.arange(BINS * SLOTS) + 0.5)
    chances = rate(middles) * step / speed
    alive = np.full(repeats, RAMPS)
    counts = np.zeros((repeats, BINS), dtype=int)
    for j, chance in enumerate(chances):
        if not alive.any():
            break
        assert chance < 0.05          # slots stay short while ramps survive
        switched = rng.binomial(alive, chance)
        counts[:, j // SLOTS] += switched
        alive = alive - switched
    return counts


def invert(counts, speed):
    """Return entering survivors, bin rates and standard errors."""
    entering = RAMPS - np.cumsum(counts, axis=-1) + counts
    leaving = entering - counts
    tau = WIDTH / speed
    with np.errstate(divide="ignore", invalid="ignore"):
        rates = np.log(entering / leaving) / tau
        errors = np.sqrt(counts / (entering * leaving)) / tau
    return entering, rates, errors


def usable(counts, entering):
    return (counts >= 20) & (entering - counts >= 20)


def index(current):
    return int(round((current - START) / WIDTH))


def log_slope(current):
    return 2 * BARRIER * (1 - current / I_CRIT) / (I_CRIT * K_EV * TEMP)


def relative_curvature(current):
    return log_slope(current) ** 2 - 2 * BARRIER / (I_CRIT**2 * K_EV * TEMP)


# --- Identity on a curved ramp: survival integrated as an ODE in time
TARGET, T_RC = 60.0, 4e-3


def ramp_current(t):
    return TARGET - (TARGET - START) * np.exp(-t / T_RC)


def ramp_time(current):
    return -T_RC * np.log((TARGET - current) / (TARGET - START))


times = ramp_time(np.array([26.995, 27.0, 27.005, 27.25]))
ode = solve_ivp(lambda t, s: -hidden_rate(ramp_current(t)) * s,
                (0, times[-1]), [1.0], method="DOP853", t_eval=times,
                rtol=1e-10, atol=1e-13, max_step=T_RC / 500)
surv = ode.y[0]
density = (surv[0] - surv[2]) / 0.01
curved_speed = (TARGET - 27.0) / T_RC
identity_rate = curved_speed * density / surv[1]
assert abs(identity_rate / hidden_rate(27.0) - 1) < 1e-3
log_rate = np.log(surv[1] / surv[3]) / (times[3] - times[1])
time_mean = integral(lambda t: hidden_rate(ramp_current(t)),
                     times[1], times[3]) / (times[3] - times[1])
assert abs(log_rate / time_mean - 1) < 1e-6

# --- Bin mean against the rate at the bin centre
true_bins = bin_means(hidden_rate)
centre = 27.125
centre_excess = true_bins[index(27.0)] / hidden_rate(centre) - 1
centre_formula = WIDTH**2 / 24 * relative_curvature(centre)
assert abs(centre_excess / centre_formula - 1) < 0.01

# --- Repeated histograms: mean, scatter and the linear shortcut
many = simulate(hidden_rate, SPEED, repeats=200)
entering_all, rates_all, errors_all = invert(many, SPEED)
good = (many.mean(0) > 50) & ((entering_all - many).mean(0) > 50)
mean_rate = rates_all[:, good].mean(0)
scatter = rates_all[:, good].std(0, ddof=1)
# 1 percent allows for finite slots and the small-sample bias in the tail
assert np.all(abs(mean_rate - true_bins[good])
              < 5 * scatter / np.sqrt(200) + 0.01 * true_bins[good])
error_ratio = scatter / errors_all[:, good].mean(0)
assert np.all(abs(error_ratio - 1) < 0.25)
assert abs(error_ratio.mean() - 1) < 0.05
tail = index(29.5)
tail_hazard = true_bins[tail] * WIDTH / SPEED
shortcut = np.mean(many[:, tail] / entering_all[:, tail]) / tail_hazard
shortcut_formula = (1 - np.exp(-tail_hazard)) / tail_hazard
assert abs(shortcut - shortcut_formula) < 0.02

# --- Small-sample bias from the full binomial sum (d = n left out)
n_small, q_small = 100, 0.3
d_values = np.arange(n_small)
bias = (np.sum(binom.pmf(d_values, n_small, q_small)
               * -np.log(1 - d_values / n_small)) + np.log(1 - q_small))
bias_formula = q_small / (2 * n_small * (1 - q_small))
assert abs(bias / bias_formula - 1) < 0.05

# --- Limits for empty and for emptied bins, from random waiting times
h_upper = np.log(20) / 200
none_switch = np.mean(rng.exponential(size=(20000, 200)).min(1) > h_upper)
h_lower = -np.log(1 - 0.05 ** (1 / 5))
all_switch = np.mean(rng.exponential(size=(20000, 5)).max(1) < h_lower)
assert abs(none_switch - 0.05) < 0.007 and abs(all_switch - 0.05) < 0.007

# --- The worked histogram and two further ramp speeds
counts = many[0]
entering, rates, errors = invert(counts, SPEED)
keep = usable(counts, entering)
chi_main = np.mean(((rates - true_bins)[keep] / errors[keep]) ** 2)
assert chi_main < 2.2
runs = {SPEED: (counts, entering, rates, errors)}
chi_speed = {}
for speed in (1e3, 1e5):
    c = simulate(hidden_rate, speed)[0]
    runs[speed] = (c,) + invert(c, speed)
    both = keep & usable(c, runs[speed][1])
    assert both.sum() >= 8
    gap = (runs[speed][2] - rates)[both]
    variance = runs[speed][3][both] ** 2 + errors[both] ** 2
    chi_speed[speed] = np.mean(gap**2 / variance)
    assert chi_speed[speed] < 2.5
edge = index(25.5)
s_main = entering[edge] / RAMPS
s_predicted = s_main**10
s_slow = runs[1e3][1][edge] / RAMPS
s_error = np.hypot(10 * s_predicted * np.sqrt((1 - s_main) / (s_main * RAMPS)),
                   np.sqrt(s_slow * (1 - s_slow) / RAMPS))
assert abs(s_predicted - s_slow) < 4 * s_error

# --- Other laws, same inversion
other = {}
for name, law in (("oscillating", wavy_rate), ("self-heated", heated_rate)):
    c = simulate(law, SPEED)[0]
    n, r, e = invert(c, SPEED)
    ok = usable(c, n)
    truth = bin_means(law)
    other[name] = (np.mean(((r - truth)[ok] / e[ok]) ** 2), r, e, truth)
    assert ok.sum() >= 15 and other[name][0] < 2.2


# --- Mixed populations: slope of the pooled survival against weighted mean
def pooled(current, laws, weights, speed):
    alive = np.array([np.exp(-integral(f, START, current) / speed)
                      for f in laws])
    return np.sum(weights * alive)


def weighted_mean(current, laws, weights, speed):
    alive = np.array([np.exp(-integral(f, START, current) / speed)
                      for f in laws])
    local = np.array([f(current) for f in laws])
    return np.sum(weights * alive * local) / np.sum(weights * alive)


def apparent(current, laws, weights, speed, step=1e-3):
    before = pooled(current - step, laws, weights, speed)
    after = pooled(current + step, laws, weights, speed)
    return speed * np.log(before / after) / (2 * step)


cells = [lambda x: hidden_rate(x, critical=48.0),
         lambda x: hidden_rate(x, critical=52.0)]
halves = np.array([0.5, 0.5])
mixed = {}
for speed in (1e3, 1e5):
    mixed[speed] = apparent(26.0, cells, halves, speed)
    formula = weighted_mean(26.0, cells, halves, speed)
    assert abs(mixed[speed] / formula - 1) < 1e-4
assert mixed[1e5] > 2 * mixed[1e3]

# --- Fixed random current offset in each ramp
SIGMA = 0.1
gh_x, gh_w = np.polynomial.hermite_e.hermegauss(15)
gh_w = gh_w / gh_w.sum()
shifted = [lambda x, s=s: hidden_rate(x + SIGMA * s) for s in gh_x]
offset = {}
for current in (24.0, 28.0, 29.0):
    offset[current] = (apparent(current, shifted, gh_w, SPEED)
                       / hidden_rate(current) - 1)
for current in (24.0, 28.0):
    estimate = SIGMA**2 * (relative_curvature(current) / 2 - log_slope(current)
                           * hidden_rate(current) / SPEED)
    assert abs(offset[current] - estimate) < 5e-4

# --- Delayed relaxation: actual rate g follows dg/dt = (rate - g) / RELAX
RELAX, PROBE = 1e-8, 28.0


def lagged_current(s):
    return PROBE + SPEED * RELAX * (s - 40)


lag_run = solve_ivp(lambda s, g: hidden_rate(lagged_current(s)) - g, (0, 40),
                    [hidden_rate(lagged_current(0))], method="DOP853",
                    rtol=1e-11, atol=1e-9, max_step=0.5)
lag_loss = 1 - lag_run.y[0, -1] / hidden_rate(PROBE)
assert abs(lag_loss / (log_slope(PROBE) * SPEED * RELAX) - 1) < 0.01

# --- Further neglected effects at the probe current
heat_factor = heated_rate(PROBE) / hidden_rate(PROBE)
barrier_probe = BARRIER * (1 - PROBE / I_CRIT) ** 2
barrier_shift = -K_EV * TEMP * np.log(heat_factor)
reverse_log = np.log10(hidden_rate(-PROBE))
oxide_field = PROBE * 1e-6 * RESISTANCE / 1e-7 / 1e6     # 1 nm oxide, MV/cm
ANISOTROPY = 0.3                                        # tesla
gyro = 2 * const.physical_constants["Bohr magneton"][0] / const.hbar
quantum = const.hbar * gyro * ANISOTROPY / const.e

# --- Printed numbers
print(f"Barrier {BARRIER} eV = {BARRIER / (K_EV * TEMP):.2f} kT at {TEMP:.0f} K")
print(f"Critical current {I_CRIT} uA; attempt rate {ATTEMPT:.0e} /s")
print(f"{RAMPS} ramps, {SPEED:.0f} uA/s, from {START} uA, bin {WIDTH} uA")
print(f"Time per bin {WIDTH / SPEED * 1e6:.1f} us")
centres = EDGES[:-1] + WIDTH / 2
mean_current = np.sum(counts * centres) / counts.sum()
spread = np.sqrt(np.sum(counts * (centres - mean_current) ** 2) / counts.sum())
print(f"Switching current: mean {mean_current:.2f}, s.d. {spread:.2f} uA")
print("Bin start uA | n | d | inverted /s | error /s | hidden mean /s")
for current in (23.5, 24.0, 25.0, 26.0, 27.0, 28.0, 29.0, 29.5):
    k = index(current)
    print(f"{current:.2f} | {entering[k]} | {counts[k]} | {rates[k]:.1f}"
          f" | {errors[k]:.1f} | {true_bins[k]:.1f}")
print(f"Usable bins {keep.sum()}, from {EDGES[:-1][keep][0]:.2f}"
      f" to {EDGES[1:][keep][-1]:.2f} uA")
print(f"Mean squared residual/error, main run: {chi_main:.2f}")
empty = index(18.0)
assert counts[empty] == 0
limit = np.log(20) / entering[empty] * SPEED / WIDTH
print(f"Empty bin at 18 uA: n {entering[empty]}, rate < {limit:.2f} /s (95%)")
print(f"  hidden mean there {true_bins[empty]:.4f} /s")
last = np.flatnonzero(counts)[-1]
assert entering[last] == counts[last]
floor = -np.log(1 - 0.05 ** (1 / entering[last])) * SPEED / WIDTH
print(f"Last bin {EDGES[last]:.2f} uA: n = d = {entering[last]},"
      f" limit {floor:.3g} /s")
print(f"  hidden mean there {true_bins[last]:.3g} /s")
print(f"Curved ramp, 27 uA: v p/S {identity_rate:.1f},"
      f" hidden {hidden_rate(27.0):.1f} /s")
print(f"Bin mean over centre rate at {centre} uA: +{100 * centre_excess:.3f} %")
print(f"Shortcut/true rate at 29.5 uA: {shortcut:.3f},"
      f" formula {shortcut_formula:.3f}")
print(f"Scatter/predicted error, 200 histograms: {error_ratio.mean():.3f}")
print(f"Bias of h, n=100, q=0.3: {bias:.5f}, formula {bias_formula:.5f}")
print(f"Coverage misses: upper {none_switch:.4f}, lower {all_switch:.4f}")
for speed in (1e3, 1e4, 1e5):
    k = index(26.0)
    print(f"Rate in 26 uA bin at {speed:.0f} uA/s: {runs[speed][2][k]:.0f}"
          f" +- {runs[speed][3][k]:.0f} /s")
print(f"Mean squared gap/error against main run: 1e3 uA/s"
      f" {chi_speed[1e3]:.2f}, 1e5 uA/s {chi_speed[1e5]:.2f}")
print(f"Survival at 25.5 uA, main run: {s_main:.4f}")
print(f"  predicted at 1000 uA/s {s_predicted:.3f}, counted {s_slow:.3f},"
      f" error {s_error:.3f}")
for name in other:
    print(f"Mean squared residual/error, {name}: {other[name][0]:.2f}")
for current in (16.25, 18.75):
    k = index(current)
    _, r, e, truth = other["oscillating"]
    print(f"Oscillating law, bin {current} uA: {r[k]:.0f} +- {e[k]:.0f},"
          f" true {truth[k]:.0f} /s")
print(f"Mixed cells (Ic 48, 52 uA) at 26 uA: {mixed[1e3]:.0f} /s at 1e3 uA/s,"
      f" {mixed[1e5]:.0f} /s at 1e5 uA/s")
print(f"Offset s.d. {SIGMA} uA, rate change at 24, 28, 29 uA: "
      + ", ".join(f"{100 * offset[c]:+.2f}" for c in offset) + " %")
print(f"Relaxation {RELAX * 1e9:.0f} ns: rate low by {100 * lag_loss:.4f} %"
      f" at {PROBE:.0f} uA")
print(f"Resistance {RESISTANCE:.0f} ohm, thermal {R_THERMAL * 1e-6:.0f} K/uW")
print(f"Heating at 28 uA: {heated_temp(PROBE) - TEMP:.2f} K,"
      f" rate factor {heat_factor:.3f}")
print(f"Barrier at 28 uA {barrier_probe:.4f} eV; error if 300 K is assumed"
      f" {barrier_shift:.4f} eV")
print(f"Reverse switching at 28 uA: log10(rate in /s) = {reverse_log:.1f}")
print(f"Field in 1 nm oxide at 28 uA: {oxide_field:.2f} MV/cm")
print(f"Precession quantum at {ANISOTROPY} T: {quantum:.2e} eV;"
      f" kT {K_EV * TEMP:.4f} eV")
print("done: every assertion held")
```

Output:

```
Barrier 1.55 eV = 59.96 kT at 300 K
Critical current 50.0 uA; attempt rate 1e+09 /s
20000 ramps, 10000 uA/s, from 12.0 uA, bin 0.25 uA
Time per bin 25.0 us
Switching current: mean 27.68, s.d. 1.12 uA
Bin start uA | n | d | inverted /s | error /s | hidden mean /s
23.50 | 19911 | 35 | 70.4 | 11.9 | 57.1
24.00 | 19837 | 46 | 92.9 | 13.7 | 106.7
25.00 | 19528 | 169 | 347.7 | 26.7 | 360.4
26.00 | 18413 | 483 | 1063.3 | 48.4 | 1159.9
27.00 | 15385 | 1268 | 3440.5 | 96.6 | 3558.0
28.00 | 8713 | 2070 | 10850.1 | 239.2 | 10403.8
29.00 | 1726 | 873 | 28192.1 | 974.0 | 28996.4
29.50 | 327 | 226 | 46993.6 | 3308.9 | 47545.7
Usable bins 27, from 23.25 to 30.00 uA
Mean squared residual/error, main run: 1.22
Empty bin at 18 uA: n 20000, rate < 5.99 /s (95%)
  hidden mean there 0.0263 /s
Last bin 30.25 uA: n = d = 7, limit 4.22e+04 /s
  hidden mean there 9.76e+04 /s
Curved ramp, 27 uA: v p/S 3091.6, hidden 3091.6 /s
Bin mean over centre rate at 27.125 uA: +0.301 %
Shortcut/true rate at 29.5 uA: 0.585, formula 0.585
Scatter/predicted error, 200 histograms: 1.002
Bias of h, n=100, q=0.3: 0.00217, formula 0.00214
Coverage misses: upper 0.0510, lower 0.0482
Rate in 26 uA bin at 1000 uA/s: 1207 +- 26 /s
Rate in 26 uA bin at 10000 uA/s: 1063 +- 48 /s
Rate in 26 uA bin at 100000 uA/s: 1455 +- 172 /s
Mean squared gap/error against main run: 1e3 uA/s 1.45, 1e5 uA/s 1.25
Survival at 25.5 uA, main run: 0.9567
  predicted at 1000 uA/s 0.642, counted 0.630, error 0.010
Mean squared residual/error, oscillating: 1.10
Mean squared residual/error, self-heated: 1.25
Oscillating law, bin 16.25 uA: 3689 +- 128, true 3574 /s
Oscillating law, bin 18.75 uA: 483 +- 58, true 426 /s
Mixed cells (Ic 48, 52 uA) at 26 uA: 523 /s at 1e3 uA/s, 1829 /s at 1e5 uA/s
Offset s.d. 0.1 uA, rate change at 24, 28, 29 uA: +0.74, -0.43, -2.03 %
Relaxation 10 ns: rate low by 0.0106 % at 28 uA
Resistance 5000 ohm, thermal 1 K/uW
Heating at 28 uA: 3.92 K, rate factor 1.162
Barrier at 28 uA 0.3001 eV; error if 300 K is assumed -0.0039 eV
Reverse switching at 28 uA: log10(rate in /s) = -54.4
Field in 1 nm oxide at 28 uA: 1.40 MV/cm
Precession quantum at 0.3 T: 3.47e-05 eV; kT 0.0259 eV
done: every assertion held
```
